**Plane-wave and Gaussian basis sizes and costs for benzene**

The program compares \(N_{\rm pw}\simeq\Omega k_c^3/(6\pi^2)\), where \(\Omega\) is the box volume and \(k_c=\sqrt{2E}\) the largest wave number at cutoff \(E\) in atomic units, with the number of triple-zeta Gaussian functions. It asserts that direct counting of wave vectors agrees with the formula within 1%, and that shell sums reproduce the sizes of the def2-TZVP and cc-pVTZ bases. For a model with six Gaussian wells, it asserts that the FFT Hamiltonian agrees with an explicitly built matrix, that too small a grid causes an error, and that the iterative levels at 40 eV agree with dense diagonalization. Further assertions cover the momentum density of a hydrogenic carbon core, the benefit of kinetic preconditioning, and the Gaussian overlap matrix obtained by quadrature. The output gives 38,931 plane waves at 400 eV with a 10 angstrom gap, against 222 def2-TZVP functions, a size ratio of 175. The estimated operation ratio of 4.3 sets a full plane-wave solve from random starting vectors against a single Gaussian matrix build. In a later self-consistency step the solver starts from the previous orbitals; with about 5 iterations instead of 16, the same operation counts give a ratio near 1, so the 4.3 doesn't show a general advantage of the Gaussian basis. The measured kernel time ratio of 26 compares the FFTs of the full solve with the Gaussian matrix product alone, without the evaluation of the Gaussian functions on the grid; the timings depend on the machine. The iteration count is carried over from the model at 120 eV, so the cost comparison is an estimate and not a full density-functional calculation.

## Program and output

```python
"""Basis size and cost for benzene: plane waves against triple-zeta Gaussians.

Result under test: a box of volume V and cutoff E = k_c^2/2 holds
V k_c^3/(6 pi^2) plane waves, far more than the Gaussian functions, but FFTs
and an iterative solver keep the cost ratio far below the size ratio.
Atomic units inside; eV and angstrom at input and output.
The solver test uses a model potential: six Gaussian wells on the carbon sites.
"""
import time
import numpy as np
from scipy import fft
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, qr
from scipy.optimize import brentq
from pyscf import gto, df
from pyscf.dft import gen_grid, numint

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
CUTOFF_EV, VACUUM, CC, CH = 400.0, 10.0, 1.39, 1.09

angles = np.arange(6) * np.pi / 3
ring = np.column_stack([np.cos(angles), np.sin(angles), np.zeros(6)])
carbon, hydrogen = CC * ring, (CC + CH) * ring
extent = np.ptp(np.vstack([carbon, hydrogen]), axis=0)


def plane_waves(cell, cutoff_ev):
    """Integer labels, kinetic energies and largest label on each axis."""
    k_max = np.sqrt(2 * cutoff_ev / HARTREE)
    top = np.floor(k_max * cell / (2 * np.pi)).astype(int)
    axes = [np.arange(-t, t + 1) for t in top]
    labels = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    kinetic = 0.5 * np.sum((2 * np.pi * labels / cell) ** 2, axis=1)
    keep = kinetic <= cutoff_ev / HARTREE
    return labels[keep], kinetic[keep], top


def count_formula(cell, cutoff_ev):
    k_max = np.sqrt(2 * cutoff_ev / HARTREE)
    return np.prod(cell) * k_max**3 / (6 * np.pi**2)


# Plane-wave count: explicit enumeration against the volume formula
cell = (extent + VACUUM) / BOHR
labels, kinetic, top = plane_waves(cell, CUTOFF_EV)
n_pw = len(labels)
n_formula = count_formula(cell, CUTOFF_EV)
assert abs(n_pw / n_formula - 1) < 0.01  # discrete points near the sphere surface
wide_cell = (extent + 2 * VACUUM) / BOHR
n_wide = len(plane_waves(wide_cell, CUTOFF_EV)[0])
assert abs(n_wide / count_formula(wide_cell, CUTOFF_EV) - 1) < 0.01
min_grid = 4 * top + 1
grid_ratio = np.prod(min_grid) / n_pw
assert abs(grid_ratio / (48 / np.pi) - 1) < 0.06  # whole numbers on each axis
fft_grid = tuple(fft.next_fast_len(int(n)) for n in min_grid)
n_grid = int(np.prod(fft_grid))

# Gaussian count: shell sum against the basis built by the program library
atoms = [("C", tuple(r)) for r in carbon] + [("H", tuple(r)) for r in hydrogen]
mol = gto.M(atom=atoms, basis="def2-tzvp", verbose=0)
mol_cc = gto.M(atom=atoms, basis="cc-pvtz", verbose=0)
n_gto, n_cc = mol.nao_nr(), mol_cc.nao_nr()


def shell_sum(shells):
    return sum(number * (2 * l + 1) for l, number in enumerate(shells))


per_c, per_h = shell_sum([5, 3, 2, 1]), shell_sum([3, 1])
assert n_gto == 6 * per_c + 6 * per_h
assert n_cc == 6 * shell_sum([4, 3, 2, 1]) + 6 * shell_sum([3, 2, 1])

# Carbon core: hydrogenic 1s state with nuclear charge 6
Z = 6.0
k_cut = np.sqrt(2 * CUTOFF_EV / HARTREE)


def momentum_density(p):
    return 32 * Z**5 * p**2 / (np.pi * (p**2 + Z**2) ** 4)


def lost_norm(k):
    return quad(momentum_density, k, np.inf)[0]


radial = quad(lambda r: r * np.sin(k_cut * r) * np.exp(-Z * r), 0, 10,
              limit=300)[0]
wave_p = 4 * np.pi * np.sqrt(Z**3 / np.pi) * radial / k_cut / (2 * np.pi) ** 1.5
assert abs(4 * np.pi * k_cut**2 * wave_p**2 / momentum_density(k_cut) - 1) < 1e-6
assert abs(lost_norm(0) - 1) < 1e-8
core_lost = lost_norm(k_cut)
k_core = brentq(lambda k: lost_norm(k) - 1e-3, 5, 100)
core_cutoff = 0.5 * k_core**2 * HARTREE
n_core = count_formula(cell, core_cutoff)

# Model Hamiltonian on the benzene box
DEPTH, WIDTH = 2.0, 1.2  # hartree, bohr
sites = carbon / BOHR


def well_fourier(integer_g):
    g = 2 * np.pi * integer_g / cell
    phase = sum(np.cos(g @ site) for site in sites)
    size = DEPTH * (2 * np.pi * WIDTH**2) ** 1.5 / np.prod(cell)
    return -size * np.exp(-0.5 * WIDTH**2 * np.sum(g**2, axis=-1)) * phase


def fft_hamiltonian(integer_g, kinetic_g, shape):
    axes = [np.rint(np.fft.fftfreq(n) * n).astype(int) for n in shape]
    mesh = np.stack(np.meshgrid(*axes, indexing="ij"), -1)
    potential = fft.ifftn(well_fourier(mesh)).real * np.prod(shape)
    place = tuple((integer_g % np.array(shape)).T)

    def apply(block):
        out = np.empty_like(block)
        for j in range(block.shape[1]):
            work = np.zeros(shape, complex)
            work[place] = block[:, j]
            work = fft.fftn(potential * fft.ifftn(work))
            out[:, j] = work[place].real + kinetic_g * block[:, j]
        return out
    return apply


N_OCC, N_BLOCK = (6 * 4 + 6) // 2, 20


def davidson(apply, kinetic_g, precondition=True):
    """Lowest levels and iteration count, from a random start."""
    rng = np.random.default_rng(4)
    scale = (1 + kinetic_g)[:, None]
    new = rng.normal(size=(len(kinetic_g), N_BLOCK)) / scale**2
    basis = np.empty((len(kinetic_g), 0))
    h_basis, old = basis.copy(), None
    for iteration in range(1, 61):
        new /= np.linalg.norm(new, axis=0)
        for _ in range(2):
            new = new - basis @ (basis.T @ new)
            new = qr(new, mode="economic")[0]
        basis = np.hstack([basis, new])
        h_basis = np.hstack([h_basis, apply(new)])
        small = basis.T @ h_basis
        levels, mix = eigh(0.5 * (small + small.T))
        levels, mix = levels[:N_BLOCK], mix[:, :N_BLOCK]
        if old is not None and np.max(abs(levels - old)[:N_OCC]) < 1e-6:
            return levels[:N_OCC], iteration
        old = levels
        new = h_basis @ mix - (basis @ mix) * levels
        if precondition:
            new = new / scale
    raise RuntimeError("solver did not converge")


LOW_EV, HIGH_EV = 40.0, 120.0
g_low, t_low, top_low = plane_waves(cell, LOW_EV)
shape_low = tuple(fft.next_fast_len(int(n)) for n in 4 * top_low + 1)
h_low = fft_hamiltonian(g_low, t_low, shape_low)
dense = well_fourier(g_low[:, None, :] - g_low[None, :, :]) + np.diag(t_low)
trial = np.random.default_rng(1).normal(size=(len(g_low), 1))
reference = dense @ trial
fft_error = np.linalg.norm(h_low(trial) - reference) / np.linalg.norm(reference)
h_alias = fft_hamiltonian(g_low, t_low, tuple(int(n) for n in 2 * top_low + 1))
alias_error = (np.linalg.norm(h_alias(trial) - reference)
               / np.linalg.norm(reference))
assert fft_error < 1e-11 and alias_error > 1e-4

levels_low, its_low = davidson(h_low, t_low)
exact_low = eigh(dense, eigvals_only=True, subset_by_index=[0, N_OCC - 1])
solver_error = np.max(abs(levels_low - exact_low)) * HARTREE
assert solver_error < 2e-5 * HARTREE  # stopping rule is 1e-6 hartree per step

g_high, t_high, top_high = plane_waves(cell, HIGH_EV)
shape_high = tuple(fft.next_fast_len(int(n)) for n in 4 * top_high + 1)
h_high = fft_hamiltonian(g_high, t_high, shape_high)
_, its_high = davidson(h_high, t_high)
_, its_plain = davidson(h_high, t_high, precondition=False)
growth = len(g_high) / len(g_low)
assert its_high / its_low < 0.5 * growth
assert its_high < its_plain

# Gaussian quadrature: the local-operator matrix, tested with the unit operator
grid = gen_grid.Grids(mol)
grid.level = 3
grid.build()
n_points = len(grid.weights)
values = numint.eval_ao(mol, grid.coords)
gto_times = []
for _ in range(2):
    start = time.perf_counter()
    overlap = values.T @ (grid.weights[:, None] * values)
    gto_times.append(time.perf_counter() - start)
gto_time = min(gto_times)
overlap_error = np.max(abs(overlap - mol.intor("int1e_ovlp")))
assert overlap_error < 1e-3  # finite molecular quadrature grid
filled = np.mean(abs(values) > 1e-8)
n_aux = df.addons.make_auxmol(mol, "weigend").nao_nr()

# Operation counts: plane-wave solve from a random start, one Gaussian matrix build
applications = N_BLOCK * its_high
fft_ops = 10 * n_grid * np.log2(n_grid)
dense_ops = 2 * n_pw**2
subspace_ops = 7 * n_pw * applications**2
pw_ops = applications * fft_ops + subspace_ops
n_all = mol.nelectron // 2
matrix_ops = 2 * n_points * n_gto**2
density_ops = 2 * n_points * n_gto * n_all
coulomb_ops = 2 * n_aux * n_gto * (n_gto + 1)
gto_ops = matrix_ops + density_ops + coulomb_ops
size_ratio, cost_ratio = n_pw / n_gto, pw_ops / gto_ops
assert fft_ops < dense_ops / 10
assert cost_ratio < size_ratio / 5

# Measured time of one potential application on the full benzene grid
place = tuple((labels % np.array(fft_grid)).T)
local = np.random.default_rng(2).normal(size=fft_grid)
vector = np.random.default_rng(3).normal(size=n_pw)
fft_times = []
for _ in range(3):
    start = time.perf_counter()
    work = np.zeros(fft_grid, complex)
    work[place] = vector
    result = fft.fftn(local * fft.ifftn(work))[place]
    fft_times.append(time.perf_counter() - start)
fft_time = min(fft_times)
time_ratio = applications * fft_time / gto_time
assert time_ratio < size_ratio

print(f"C-C, C-H lengths: {CC}, {CH} angstrom")
print("molecular extent:", np.round(extent, 3), "angstrom")
print("box sides:", np.round(cell * BOHR, 3), "angstrom")
print(f"box volume: {np.prod(cell) * BOHR**3:.1f} angstrom^3")
print(f"box volume: {np.prod(cell):.1f} bohr^3")
print(f"cutoff: {CUTOFF_EV:.0f} eV = {CUTOFF_EV / HARTREE:.4f} hartree")
print(f"cutoff wave number: {k_cut:.4f} 1/bohr")
print(f"plane waves, formula: {n_formula:.0f}")
print(f"plane waves, counted: {n_pw}")
print(f"plane waves, gap {2 * VACUUM:.0f} angstrom: {n_wide}")
print(f"def2-TZVP functions per C, per H: {per_c}, {per_h}")
print(f"def2-TZVP functions, benzene: {n_gto}")
print(f"cc-pVTZ functions, benzene: {n_cc}")
print(f"size ratio, plane waves/def2-TZVP: {size_ratio:.1f}")
print(f"size ratio, plane waves/cc-pVTZ: {n_pw / n_cc:.1f}")
print(f"cube of def2-TZVP size ratio: {size_ratio**3:.2e}")
print(f"C 1s norm lost at 400 eV: {core_lost:.3f}")
print(f"cutoff for C 1s loss 0.001: {core_cutoff:.0f} eV")
print(f"plane waves at that cutoff: {n_core:.2e}")
print("smallest exact grid:", min_grid, "points")
print(f"grid/basis, counted and 48/pi: {grid_ratio:.2f}, {48 / np.pi:.2f}")
print("FFT grid used:", fft_grid, f"= {n_grid} points")
print(f"FFT pair: {fft_ops:.2e} operations")
print(f"dense product: {dense_ops:.2e} operations")
print(f"dense real matrix: {8 * n_pw**2 / 1e9:.2f} GB")
print(f"{N_OCC} real orbitals: {8 * n_pw * N_OCC / 1e6:.2f} MB")
print(f"model wells: depth {DEPTH} hartree, width {WIDTH} bohr")
print(f"model basis at 40, 120 eV: {len(g_low)}, {len(g_high)}")
print(f"relative error, full FFT grid: {fft_error:.1e}")
print(f"relative error, small FFT grid: {alias_error:.1e}")
print(f"largest solver level error: {solver_error:.1e} eV")
print(f"iterations at 40, 120 eV: {its_low}, {its_high}")
print(f"iterations at 120 eV, no preconditioner: {its_plain}")
print(f"block size: {N_BLOCK}; H applications: {applications}")
print(f"plane-wave FFT total: {applications * fft_ops:.2e} operations")
print(f"plane-wave subspace total: {subspace_ops:.2e} operations")
print(f"plane-wave total: {pw_ops:.2e} operations")
print(f"Gaussian quadrature points: {n_points}")
print(f"fraction of orbital values above 1e-8: {filled:.2f}")
print(f"largest overlap quadrature error: {overlap_error:.1e}")
print(f"fitting functions: {n_aux}; occupied orbitals: {n_all}")
print(f"Gaussian potential matrix: {matrix_ops:.2e} operations")
print(f"Gaussian density: {density_ops:.2e} operations")
print(f"Gaussian fitted Coulomb: {coulomb_ops:.2e} operations")
print(f"Gaussian total: {gto_ops:.2e} operations")
print(f"operation ratio, plane waves/Gaussians: {cost_ratio:.2f}")
print(f"time of one FFT application: {fft_time:.4f} s")
print(f"time of all FFT applications: {applications * fft_time:.2f} s")
print(f"time of Gaussian matrix product: {gto_time:.3f} s")
print(f"kernel time ratio: {time_ratio:.1f}")
print("tests ok")
```

Running it gives:

```
C-C, C-H lengths: 1.39, 1.09 angstrom
molecular extent: [4.96  4.295 0.   ] angstrom
box sides: [14.96  14.295 10.   ] angstrom
box volume: 2138.6 angstrom^3
box volume: 14432.0 bohr^3
cutoff: 400 eV = 14.6997 hartree
cutoff wave number: 5.4221 1/bohr
plane waves, formula: 38849
plane waves, counted: 38931
plane waves, gap 20 angstrom: 220439
def2-TZVP functions per C, per H: 31, 6
def2-TZVP functions, benzene: 222
cc-pVTZ functions, benzene: 264
size ratio, plane waves/def2-TZVP: 175.4
size ratio, plane waves/cc-pVTZ: 147.5
cube of def2-TZVP size ratio: 5.39e+06
C 1s norm lost at 400 eV: 0.355
cutoff for C 1s loss 0.001: 9758 eV
plane waves at that cutoff: 4.68e+06
smallest exact grid: [97 93 65] points
grid/basis, counted and 48/pi: 15.06, 15.28
FFT grid used: (98, 96, 66) = 620928 points
FFT pair: 1.19e+08 operations
dense product: 3.03e+09 operations
dense real matrix: 12.12 GB
15 real orbitals: 4.67 MB
model wells: depth 2.0 hartree, width 1.2 bohr
model basis at 40, 120 eV: 1215, 6367
relative error, full FFT grid: 5.8e-16
relative error, small FFT grid: 3.6e-02
largest solver level error: 1.5e-06 eV
iterations at 40, 120 eV: 14, 16
iterations at 120 eV, no preconditioner: 28
block size: 20; H applications: 320
plane-wave FFT total: 3.82e+10 operations
plane-wave subspace total: 2.79e+10 operations
plane-wave total: 6.61e+10 operations
Gaussian quadrature points: 143560
fraction of orbital values above 1e-8: 0.54
largest overlap quadrature error: 9.1e-05
fitting functions: 360; occupied orbitals: 21
Gaussian potential matrix: 1.42e+10 operations
Gaussian density: 1.34e+09 operations
Gaussian fitted Coulomb: 3.56e+07 operations
Gaussian total: 1.55e+10 operations
operation ratio, plane waves/Gaussians: 4.26
time of one FFT application: 0.0579 s
time of all FFT applications: 18.54 s
time of Gaussian matrix product: 0.703 s
kernel time ratio: 26.4
tests ok
```
